**Bond-energy partitions and the steady heat flux**

Changing the share w of a crossing bond's energy φ assigned to the right of a plane changes the instantaneous heat flux J by dS/dt, where S is the difference in assigned stored energy. Averages over a time τ therefore differ by [S(τ) − S(0)]/τ, which vanishes at long times if S stays bounded. The program asserts that the flux formulas match finite differences of the right-side energy, and that integrated flux differences match changes in stored energy. It also asserts agreement of the ensemble means, agreement with the bath-to-bath heat flow, the near-halving of the mean-square flux by equal sharing, and the expected fall of partition differences and noise with τ. For a ten-atom Morse chain between baths at 350 K and 250 K, four partitions give a mean flux of about 0.037 eV/ps, although their rms instantaneous fluxes range from 0.60 to 1.81 eV/ps. Another assertion treats a harmonic chain heated without friction, where stored energy grows without bound. There the time-averaged fluxes for w = 1 and w = 0, averaged also over many runs, keep a lasting difference of 0.455 meV/ps when each atom receives a mean power of 1 meV/ps. In a single run the difference does not settle to a fixed value.

## Numerical check

```python
"""
Result under test: giving a different share w of a bond's energy to the right
of a plane changes the heat flux J by dS/dt, where S is the change of stored
energy assigned to the right. Time averages then differ by [S(tau)-S(0)]/tau,
which vanishes at long times if S stays bounded, but not if S grows like tau.

Symbols: u displacement (nm), v velocity (nm/ps), phi bond energy (eV),
J flux to the right (eV/ps), tau averaging time (ps), m mass (eV ps^2/nm^2).
Model: ten atoms between fixed walls, Morse bonds, Langevin baths on the ends.
Partitions: all left (w=0), equal (w=1/2), all right (w=1), and the fraction
of bond length right of the plane, with zero energy at separated atoms.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm

rng = np.random.default_rng(2024)
kB = const.k / const.e
hbar = const.hbar / const.e * 1e12
to_nW = const.e * 1e12 * 1e9
mass_u = 28.0
mass = mass_u * const.atomic_mass * 1e6 / const.e
spacing, depth, inv_range = 0.235, 2.0, 9.0
stiffness = 2 * depth * inv_range**2
n_atoms, n_left = 10, 5
T_hot, T_cold = 350.0, 250.0
T_mean = (T_hot + T_cold) / 2
friction = 10.0
names = ["all left", "equal", "all right", "length fraction"]


def bond_slopes(u):
    """Derivative of every bond energy; u includes the two fixed walls."""
    decay = np.exp(-inv_range * (u[1:] - u[:-1]))
    return 2 * depth * inv_range * (1 - decay) * decay


def bond_energy(stretch):
    return depth * (1 - np.exp(-inv_range * stretch))**2


def length_share(u):
    left, right = u[n_left], u[n_left + 1]
    return (spacing / 2 + right) / (spacing + right - left)


def stored_right(u):
    """Crossing-bond energy assigned to the right by each partition."""
    phi = bond_energy(u[n_left + 1] - u[n_left])
    return np.array([0 * phi, phi / 2, phi, length_share(u) * (phi - depth)])


def plane_fluxes(u, v, slopes, out):
    v_left, v_right = v[n_left - 1], v[n_left]
    force = -slopes[n_left]
    stretch = u[n_left + 1] - u[n_left]
    share = length_share(u)
    share_rate = (v_right - share * (v_right - v_left)) / (spacing + stretch)
    out[0] = force * v_right
    out[2] = force * v_left
    out[1] = 0.5 * (out[0] + out[2])
    out[3] = (out[0] + share * (out[2] - out[0])
              + (bond_energy(stretch) - depth) * share_rate)
    return out


# Thermal starting states from the harmonic approximation.
copies = 320
spring_matrix = stiffness * (2 * np.eye(n_atoms) - np.eye(n_atoms, k=1)
                             - np.eye(n_atoms, k=-1))
spread = np.linalg.cholesky(kB * T_mean * np.linalg.inv(spring_matrix))
u = np.zeros((n_atoms + 2, copies))
u[1:-1] = spread @ rng.standard_normal((n_atoms, copies))
v = np.sqrt(kB * T_mean / mass) * rng.standard_normal((n_atoms, copies))

# Flux formulas against the rate of change of the right-side energy.


def right_energy(state):
    disp = np.concatenate(([0.0], state[:n_atoms], [0.0]))
    vel = state[n_atoms:]
    inner = bond_energy(np.diff(disp))[n_left + 1:].sum()
    return 0.5 * mass * np.sum(vel[n_left:]**2) + inner + stored_right(disp)


def isolated_motion(t, state):
    disp = np.concatenate(([0.0], state[:n_atoms], [0.0]))
    return np.concatenate((state[n_atoms:], np.diff(bond_slopes(disp)) / mass))


balance_error = 0.0
small_time = 1e-4
for copy in range(5):
    start = np.concatenate((u[1:-1, copy], v[:, copy]))
    ends = [solve_ivp(isolated_motion, (0, sign * small_time), start,
                      method="DOP853", rtol=1e-12, atol=1e-14).y[:, -1]
            for sign in (1, -1)]
    numeric = (right_energy(ends[0]) - right_energy(ends[1])) / (2 * small_time)
    formula = plane_fluxes(u[:, copy], v[:, copy], bond_slopes(u[:, copy]),
                           np.zeros(4))
    balance_error = max(balance_error, np.max(np.abs(numeric - formula)))
assert balance_error < 2e-3, balance_error

# Nonequilibrium molecular dynamics of many independent copies.
dt = 0.001
settle_steps, run_steps, stride = 10000, 40000, 100
run_time = run_steps * dt
keep = np.exp(-friction * dt)
bath_T = np.array([[T_hot], [T_cold]])
kick = np.sqrt((1 - keep**2) * kB * bath_T / mass)
bath_heat = np.zeros((2, copies))
flux = np.zeros((4, copies))
flux_sum = np.zeros((4, copies))
n_records = run_steps // stride
integral = np.zeros((n_records + 1, 4, copies))
instant = np.zeros_like(integral)
stored = np.zeros_like(integral)
shares_seen = np.zeros((n_records + 1, copies))
slopes = bond_slopes(u)
for step in range(-settle_steps, run_steps + 1):
    if step >= 0:
        plane_fluxes(u, v, slopes, flux)
        flux_sum += flux * dt
        if step % stride == 0:
            row = step // stride
            integral[row] = flux_sum - 0.5 * dt * flux
            instant[row] = flux
            stored[row] = stored_right(u)
            shares_seen[row] = length_share(u)
    if step == run_steps:
        break
    v += (0.5 * dt / mass) * (slopes[1:] - slopes[:-1])
    u[1:-1] += 0.5 * dt * v
    old = v[[0, -1]]
    new = keep * old + kick * rng.standard_normal((2, copies))
    v[0], v[-1] = new[0], new[1]
    if step >= 0:
        bath_heat += 0.5 * mass * (new**2 - old**2)
    u[1:-1] += 0.5 * dt * v
    slopes = bond_slopes(u)
    v += (0.5 * dt / mass) * (slopes[1:] - slopes[:-1])

assert shares_seen.min() > 0 and shares_seen.max() < 1

# Integrated flux difference against change of stored energy, copy by copy.
averages = (integral[-1] - integral[0]) / run_time
identity_errors = []
for p in (1, 2, 3):
    from_flux = (averages[p] - averages[0]) * run_time
    from_store = (stored[-1, p] - stored[0, p]) - (stored[-1, 0] - stored[0, 0])
    identity_errors.append(np.sqrt(np.mean((from_flux - from_store)**2)
                                   / np.mean(from_store**2)))
assert max(identity_errors) < 0.05, identity_errors

# Ensemble means agree within the scatter allowed by bounded storage.
means = averages.mean(axis=1)
errors = averages.std(axis=1, ddof=1) / np.sqrt(copies)
for p in (0, 2, 3):
    allowed = np.sqrt(2 * np.var(stored[:, p] - stored[:, 1]) / copies) / run_time
    assert abs(means[p] - means[1]) < 4.5 * allowed, (names[p], means, allowed)
assert means[1] > 10 * errors[1]

# Heat through the plane equals heat carried from bath to bath.
hot_power, cold_power = bath_heat.mean(axis=1) / run_time
bath_flux = (hot_power - cold_power) / 2
assert abs(bath_flux / means[1] - 1) < 0.05, (bath_flux, means[1])

# Instantaneous size: equal shares halve the mean-square flux.
mean_square = np.mean(instant**2, axis=(0, 2))
square_ratio = mean_square[1] / (0.5 * (mean_square[0] + mean_square[2]))
assert abs(square_ratio - 0.5) < 0.04, square_ratio

# Fall of the partition difference and of ordinary noise with window length.
phi_std = np.std(stored[:, 2])
window_rows = []
for n in (1, 10, 100, 400):
    tau = n * stride * dt
    window = np.diff(integral[::n], axis=0) / tau
    difference = np.sqrt(np.mean((window[:, 2] - window[:, 0])**2))
    window_rows.append((tau, difference, np.sqrt(2) * phi_std / tau,
                        np.std(window[:, 1])))
for tau, difference, predicted, noise in window_rows[2:]:
    # Heavy tails of bond energy leave several per cent sampling error.
    assert abs(difference / predicted - 1) < 0.35, (tau, difference, predicted)
difference_fall = window_rows[2][1] / window_rows[3][1]
noise_fall = window_rows[2][3] / window_rows[3][3]
assert 2.8 < difference_fall < 5.7, difference_fall
assert 1.5 < noise_fall < 2.7, noise_fall

# Unbounded storage: harmonic chain heated everywhere without friction.
heating = 0.001
zero, one = np.zeros((n_atoms, n_atoms)), np.eye(n_atoms)
drift = np.block([[zero, one], [-spring_matrix / mass, zero]])
noise_rate = np.block([[zero, zero], [zero, 2 * heating / mass * one]])
h, heated_steps = 0.005, 10000
block = expm(h * np.block([[-drift, noise_rate],
                           [np.zeros_like(drift), drift.T]]))
size = 2 * n_atoms
propagator = block[size:, size:].T
added = propagator @ block[:size, size:]
covariance = np.zeros((size, size))
pick_r, pick_rate = np.zeros(size), np.zeros(size)
pick_r[n_left - 1], pick_r[n_left] = -1, 1
pick_rate[n_atoms + n_left - 1], pick_rate[n_atoms + n_left] = -1, 1
heated_difference = np.zeros(heated_steps + 1)
for step in range(1, heated_steps + 1):
    covariance = propagator @ covariance @ propagator.T + added
    heated_difference[step] = stiffness * pick_r @ covariance @ pick_rate
persistent = np.mean(0.5 * (heated_difference[1:] + heated_difference[:-1]))
persistent_formula = heating * n_atoms / (2 * (n_atoms + 1))
assert abs(persistent / persistent_formula - 1) < 0.01, persistent

# Sizes of neglected effects.
omega_max = 2 * np.sqrt(stiffness / mass)
ceiling = omega_max / (2 * np.pi) * kB * (T_hot - T_cold)
x_max = hbar * omega_max / (kB * T_mean)
quantum_ratio = quad(lambda y: (y / 2 / np.sinh(y / 2))**2, 1e-9, x_max)[0] / x_max
attempts = inv_range * np.sqrt(2 * depth / mass) / (2 * np.pi)
total_time = copies * (settle_steps + run_steps) * dt
ruptures = attempts * np.exp(-depth / (kB * T_hot)) * total_time * (n_atoms + 1)
assert means[1] < ceiling

print(f"atoms {n_atoms}, mass {mass_u:.0f} u, spacing {spacing} nm")
print(f"Morse depth {depth} eV, inverse range {inv_range} 1/nm")
print(f"bond stiffness {stiffness:.0f} eV/nm^2")
print(f"baths {T_hot:.0f} K and {T_cold:.0f} K, friction {friction:.0f} 1/ps")
print(f"time step {dt*1000:.0f} fs, settling {settle_steps*dt:.0f} ps")
print(f"copies {copies}, averaging time {run_time:.0f} ps")
print(f"largest flux-balance error {balance_error:.1e} eV/ps")
print("One copy: flux at start, then 40 ps average (eV/ps)")
for p, name in enumerate(names):
    print(f"  {name}: {instant[0, p, 0]:.4f}, {averages[p, 0]:.5f}")
phi_start, phi_end = stored[0, 2, 0], stored[-1, 2, 0]
print(f"  bond energy at start {phi_start:.5f} eV, at end {phi_end:.5f} eV")
print(f"  its change / time {(phi_end-phi_start)/run_time:.6f} eV/ps")
print(f"  average all right - all left "
      f"{averages[2, 0]-averages[0, 0]:.6f} eV/ps")
print("All copies: rms instant flux, mean flux, standard error (eV/ps)")
for p, name in enumerate(names):
    print(f"  {name}: {np.sqrt(mean_square[p]):.3f}, "
          f"{means[p]:.5f}, {errors[p]:.5f}")
print(f"mean flux, equal shares {means[1]*to_nW:.2f} nW")
print(f"bath-to-bath heat flow {bath_flux:.5f} eV/ps")
print(f"mean-square flux, equal / one-sided {square_ratio:.3f}")
print(f"relative rms error of integrated identity {max(identity_errors):.1e}")
print(f"standard deviation of bond energy {phi_std:.4f} eV")
print(f"largest recorded bond energy {stored[:, 2].max():.3f} eV")
print("Window (ps): rms right-left difference, sqrt(2 Var)/tau, noise (eV/ps)")
for tau, difference, predicted, noise in window_rows:
    print(f"  {tau:.1f}: {difference:.5f}, {predicted:.5f}, {noise:.5f}")
print(f"fall from 10 to 40 ps: difference {difference_fall:.2f}, "
      f"noise {noise_fall:.2f}")
print(f"Heated chain: power per atom {heating*1000:.1f} meV/ps")
print(f"  heated for {heated_steps*h:.0f} ps")
print(f"  lasting flux difference, mean over runs {persistent*1000:.4f} meV/ps")
print(f"  growth formula {persistent_formula*1000:.4f} meV/ps")
print(f"top phonon frequency, infinite chain {omega_max/(2*np.pi):.2f} THz")
print(f"top phonon energy / thermal energy {x_max:.2f} at {T_mean:.0f} K")
print(f"quantum / classical ballistic conductance {quantum_ratio:.3f}")
print(f"ballistic ceiling, one polarization {ceiling:.4f} eV/ps")
print(f"free-bond estimate of ruptures in all runs {ruptures:.1e}")
print("every check passed")
```

Running it gives:

```
atoms 10, mass 28 u, spacing 0.235 nm
Morse depth 2.0 eV, inverse range 9.0 1/nm
bond stiffness 324 eV/nm^2
baths 350 K and 250 K, friction 10 1/ps
time step 1 fs, settling 10 ps
copies 320, averaging time 40 ps
largest flux-balance error 5.1e-05 eV/ps
One copy: flux at start, then 40 ps average (eV/ps)
  all left: 1.8895, 0.04057
  equal: 2.0570, 0.04031
  all right: 2.2244, 0.04005
  length fraction: -2.4147, 0.04423
  bond energy at start 0.02108 eV, at end 0.00031 eV
  its change / time -0.000519 eV/ps
  average all right - all left -0.000516 eV/ps
All copies: rms instant flux, mean flux, standard error (eV/ps)
  all left: 0.841, 0.03668, 0.00068
  equal: 0.599, 0.03668, 0.00068
  all right: 0.842, 0.03668, 0.00068
  length fraction: 1.814, 0.03672, 0.00071
mean flux, equal shares 5.88 nW
bath-to-bath heat flow 0.03683 eV/ps
mean-square flux, equal / one-sided 0.505
relative rms error of integrated identity 2.1e-03
standard deviation of bond energy 0.0166 eV
largest recorded bond energy 0.230 eV
Window (ps): rms right-left difference, sqrt(2 Var)/tau, noise (eV/ps)
  0.1: 0.23006, 0.23505, 0.33345
  1.0: 0.02305, 0.02350, 0.09027
  10.0: 0.00259, 0.00235, 0.02432
  40.0: 0.00059, 0.00059, 0.01212
fall from 10 to 40 ps: difference 4.37, noise 2.01
Heated chain: power per atom 1.0 meV/ps
  heated for 50 ps
  lasting flux difference, mean over runs 0.4546 meV/ps
  growth formula 0.4545 meV/ps
top phonon frequency, infinite chain 10.64 THz
top phonon energy / thermal energy 1.70 at 300 K
quantum / classical ballistic conductance 0.926
ballistic ceiling, one polarization 0.0917 eV/ps
free-bond estimate of ruptures in all runs 1.5e-23
every check passed
```
